# Margin comments on the quantization condition of a finite zigzag ribbon

**Conventions.** A honeycomb ribbon runs along $x$ with period $a$. It has $N\ge 2$ zigzag chains, numbered $m=1,\dots,N$, at spacing $d=\sqrt3\,a/2$. Each chain holds one A site and one B site per period. The hopping amplitude is $-t$ with $t>0$ between nearest neighbours and zero otherwise, and all site energies are zero. The sites of chain $m$ carry amplitudes $A_m e^{ikx}$ and $B_m e^{ikx}$, with $x$ the position of the site. Write

$$g=2\cos(ka/2),\qquad M=N+1 .$$

Comments 1 to 4 take $0<k<\pi/a$, so that $0<g<2$.

**The lines under comment.**

- **Line 1.** $\sin pN\pm g\sin p(N+1)=0$, with $E^2=t^2(1+g^2\pm2g\cos p)$ and the same sign in both places.
- **Line 2.** For $g<N/(N+1)$ one root of the lower-sign form is imaginary, and its levels approach $E=\pm t(1-g^2)g^N$ as $N$ grows at fixed $g<1$.
- **Line 3.** In the Dirac limit $q=k_n/\tan(k_nW)$, and for $q>1/W$ there is an edge solution with $(q-z)/(q+z)=e^{-2zW}$.

---

## Comment 1, to line 1: where the condition comes from, and what the two signs mean

**Problem 1.** Write the amplitude equations with their boundary conditions. Find standing waves that solve them, and decide whether the two signs in line 1 are two families of states.

**Solution.** An A site has two B neighbours in its own chain, displaced by $\pm a/2$ along $x$. They contribute the factor $e^{ika/2}+e^{-ika/2}=g$. Its third neighbour is the B site of chain $m-1$ at the same $x$, with factor 1. Hence

$$EA_m=-t\,(gB_m+B_{m-1}),\qquad EB_m=-t\,(gA_m+A_{m+1}).$$

The missing neighbours beyond the edges are taken into account by $B_0=0$ and $A_{M}=0$. Each sublattice therefore has one node, and the two nodes lie on opposite sides. The trial form

$$A_m=\alpha\sin p(M-m),\qquad B_m=\beta\sin pm$$

has both nodes. The second equation needs the bracket

$$g\sin p(M-m)+\sin p(N-m)=(g\sin pM+\sin pN)\cos pm-(g\cos pM+\cos pN)\sin pm .$$

Its left side, $E\beta\sin pm$, has no cosine part. The cosine part on the right vanishes if

$$\sin pN+g\sin pM=0 .$$

With $C=g\cos pM+\cos pN$ the second equation becomes $E\beta=tC\alpha$. The first equation contains the same bracket with $m$ replaced by $M-m$, and it gives $E\alpha=tC\beta$. So $\beta=\pm\alpha$ and $E=\pm tC$. Adding the square of the vanishing combination to $C^2$ gives

$$E^2=t^2\left[(g\cos pM+\cos pN)^2+(g\sin pM+\sin pN)^2\right]=t^2(1+g^2+2g\cos p).$$

Inserting $g=-\sin pN/\sin pM$ into $C$ gives the shorter form $|E|=t\,|\sin p/\sin pM|$.

Now put $p=\pi-\theta$. Then $\sin pN=-(-1)^N\sin\theta N$ and $\sin pM=(-1)^N\sin\theta M$, so that

$$\sin\theta N-g\sin\theta M=0,\qquad E^2=t^2(1+g^2-2g\cos\theta),\qquad |E|=t\left|\frac{\sin\theta}{\sin\theta M}\right| .$$

The two signs are one set of states in two labels. Using both signs with one energy formula would add false levels. The comments below use $\theta$.

---

## Comment 2, to line 2: why exactly one root is lost

**Problem 2.** Count the roots $\theta$ in $0<\theta<\pi$ as a function of $g$.

**Solution.** Write the condition as $g=f(\theta)$ with $f=\sin N\theta/\sin M\theta$. Differentiation and the product formulas give

$$f'(\theta)=\frac{(2N+1)\sin\theta-\sin(2N+1)\theta}{2\sin^2M\theta}.$$

Since $|\sin n\theta|<n\sin\theta$ for integers $n\ge2$ and $0<\theta<\pi$, the function $f$ rises between neighbouring poles. The poles lie at $\theta=r\pi/M$ with $r=1,\dots,N$, and they divide the range into three kinds of interval:

- On $(0,\pi/M)$, $f$ rises from $N/M$ to $+\infty$. This gives one root if $g>N/M$ and none if $g\le N/M$.
- On each of the $N-1$ inner intervals, $f$ rises from $-\infty$ to $+\infty$. This gives one root each.
- On $(N\pi/M,\pi)$, $f$ rises from $-\infty$ to $-N/M$. This gives no root, because $g>0$.

For $g>N/M$ there are $N$ roots with $N$ different values of $\cos\theta$. They give $N$ different values of $E^2$, none of them zero, and so $2N$ levels. The ribbon has $2N$ amplitudes per $k$, hence the trial form of Comment 1 has missed no state. For $g<N/M$ there are $N-1$ real roots, and two levels remain to be found.

---

## Comment 3, to line 2: the missing pair of levels

**Problem 3.** Find the two remaining levels for $g<N/(N+1)$ and derive their form for large $N$.

**Solution.** The algebra of Comment 1 holds for complex $p$ too. Set $\theta=i\eta$ with $\eta>0$:

$$g=\frac{\sinh N\eta}{\sinh M\eta},\qquad |E|=t\,\frac{\sinh\eta}{\sinh M\eta}.$$

The derivative of the first ratio is

$$\frac{(2N+1)\sinh\eta-\sinh(2N+1)\eta}{2\sinh^2M\eta}<0 ,$$

so the ratio falls from $N/M$ at $\eta\to0$ to zero at $\eta\to\infty$. One $\eta$ belongs to each $g$ between 0 and $N/M$, and it supplies the missing pair $\pm|E|$. At $g=N/M$ both branches meet at $|E|=t/M$. The amplitudes are

$$A_m\propto(-1)^m\sinh\eta(M-m),\qquad B_m\propto(-1)^m\sinh\eta m ,$$

so sublattice A has its largest weight at one edge and sublattice B at the other.

For the limit put $u=e^{-\eta}$:

$$g=u\,\frac{1-u^{2N}}{1-u^{2M}},\qquad |E|=t\,\frac{(1-u^2)\,u^N}{1-u^{2M}}.$$

Fix $g<1$ and let $N\to\infty$. For any fixed $u_0$ between $g$ and 1 the first expression tends to $u_0>g$. Because it rises with $u$, the solution $u$ then lies below $u_0$. So $u$ stays away from 1, $u^{2N}\to0$ and $u\to g$. The relative difference of $u$ and $g$ is of order $u^{2N}$, and $Nu^{2N}\to0$, so $u^N/g^N\to1$ as well. Therefore

$$|E|\to t\,(1-g^2)\,g^N$$

in the sense that the ratio of the two sides tends to 1.

For a short example take $N=4$ and $g=$ 0.6. The hyperbolic formulas give $|E|/t=$ 0.0864, and the limiting form gives 0.0829.

---

## Comment 4, to line 3: what is held fixed in the Dirac limit

**Problem 4.** Derive line 3 from lines 1 and 2, including the threshold $q>1/W$.

**Solution.** Measure $k$ from the valley point $K$, where $g=1$: $k=2\pi/(3a)+q$. Then

$$g=2\cos\!\left(\frac{\pi}{3}+\frac{qa}{2}\right)=1-qd+O(q^2d^2).$$

Put $\theta=k_nd$ and $W=Nd$. Let $d\to0$ while $q$, $k_n$, $W$ and $\hbar v=td$ stay fixed. Other width conventions such as $W=(N+1)d$ differ by a multiple of $d$ and have the same limit. To first order in $d$,

$$\sin k_nW-g\sin k_n(W+d)=d\,\left(q\sin k_nW-k_n\cos k_nW\right).$$

Setting the bracket to zero gives

$$q=\frac{k_n}{\tan k_nW},\qquad |E|=\hbar v\sqrt{q^2+k_n^2}=\frac{\hbar v\,k_n}{|\sin k_nW|}.$$

The imaginary root $k_n=iz$ gives

$$q=\frac{z}{\tanh zW},\qquad |E|=\frac{\hbar v\,z}{\sinh zW}.$$

Writing $\tanh zW=(1-e^{-2zW})/(1+e^{-2zW})$ and solving for the exponential yields

$$\frac{q-z}{q+z}=e^{-2zW}.$$

The function $z/\tanh zW$ rises from $1/W$ at $z\to0$ without bound, so a solution with $z>0$ exists if and only if $q>1/W$.

---

## Comment 5, to lines 1 and 2: the lowest mode runs one way in each valley

**Problem 5.** Let $E_1(k)>0$ be the lowest conduction mode. Find the sign of its velocity in the two halves $0<k<\pi/a$ and $\pi/a<k<2\pi/a$, which contain the valley points $K$ at $2\pi/(3a)$ and $K'$ at $4\pi/(3a)$.

**Solution.** The lowest mode consists of the root in $0<\theta<\pi/M$ for $g>N/M$ and of the imaginary root for $g<N/M$. It is the lowest because $E^2$ rises with $\theta$, and $\cosh\eta>1$ puts the imaginary root below all real ones.

On the real part, $E_1=t\sin\theta/\sin M\theta$. Its derivative has the sign of

$$D(\theta)=\cos\theta\sin M\theta-M\sin\theta\cos M\theta ,$$

with $D(0)=0$ and $D'(\theta)=(M^2-1)\sin\theta\sin M\theta>0$. So $E_1$ rises with $\theta$, as $g$ does. On the imaginary part the same step gives $(1-M^2)\sinh\eta\sinh M\eta<0$, so $E_1$ falls with $\eta$, as $g$ does. Thus $E_1$ rises with $g$ on both parts. Since $g$ falls with $k$ in the first half, $E_1$ falls with $k$ there.

In the second half, $k\to2\pi/a-k$ turns $g$ into $-g$. The sign changes $A_m\to(-1)^mA_m$ and $B_m\to-(-1)^mB_m$ undo this and leave the bonds between chains as they were. Hence $E_1(2\pi/a-k)=E_1(k)$, and $E_1$ rises with $k$ in the second half.

Conduction electrons of the lowest mode that move toward $+x$ therefore belong to valley $K'$, and those that move toward $-x$ belong to $K$. For the valence mode $-E_1$ the velocities are reversed, and the carriers that move toward $+x$ belong to $K$.

---

## Comment 6, to all three lines: a valley filter in a constriction

**Problem 6.** A uniform zigzag constriction has width $W=$ 30 nm. The model lattice has an assumed period $a=$ 0.25 nm and an assumed hopping $t=$ 3 eV. Every mode that moves toward $+x$ is fed equally and fully transmitted. In which range of Fermi energy does the constriction pass one valley? Where do the transmitted states lie at Fermi energies of 10 meV and 60 meV? What is the valley polarization just above the range?

**Solution.** Use the Dirac limit with $X=k_nW$. The higher modes occupy the intervals $r\pi<X<(r+1)\pi$ with $r=1,2,\dots$, and their energies are $|E|=(\hbar v/W)\,X/|\sin X|$. The derivative vanishes where $\tan X=X$. Each interval has one such point $X_r$, because $\sin X-X\cos X$ has opposite signs at the two ends and its derivative $X\sin X$ keeps one sign between them. It is a minimum, since $X/|\sin X|$ diverges at both ends. With $1/\sin^2X=1+1/\tan^2X$ the minimum energy is

$$E_{\min,r}=\frac{\hbar v}{W}\sqrt{1+X_r^2},$$

and it lies at $q=1/W$, where the lowest mode changes from a real to an imaginary root.

The model has $\hbar v=$ 0.650 eV nm and $\hbar v/W=$ 21.7 meV. The first root is $X_1=$ 4.493, so the second mode opens at 99.7 meV. For $0<E<E_{\min,1}$ the lowest mode is the only one at the Fermi energy, and by Comment 5 the constriction passes valley $K'$ toward $+x$. For $-E_{\min,1}<E<0$ it passes $K$. A change of sign of the Fermi energy reverses the filter.

At 10 meV, below $\hbar v/W$, the root is imaginary and follows from $zW/\sinh zW=EW/(\hbar v)$. At 60 meV it is real and follows from $X/\sin X=EW/(\hbar v)$ with $0<X<\pi$. The transmitted state lies at the mirror point $k=4\pi/(3a)-q$.

| Fermi energy (meV) | root | $q$ (1/nm) | $k$ of the transmitted state (1/nm) |
|---|---|---|---|
| 10 | $zW=$ 2.31 | 0.0787 | 16.68 |
| 60 | $k_nW=$ 2.22 | −0.0555 | 16.81 |

The lattice equations of Comment 1 test these values. A ribbon of 139 chains has $Nd=$ 30.1 nm. Diagonalized at the $k$ of the last row, it has its lowest conduction level at 59.9 meV. At $k=2\pi/(3a)+1/W$ its second level lies at 98.6 meV. Both agree with the Dirac values within 2 percent.

Above $E_{\min,1}$ the second mode crosses the Fermi energy twice in each valley, once on either side of its minimum and with opposite velocities. Toward $+x$ there are then two modes in $K'$ and one in $K$. The valley polarization, defined as the difference of the two valley currents over their sum, drops from 1 to

$$P=\frac{2-1}{2+1}=\frac13 .$$

It keeps this value until the third mode opens at 169 meV.